# The Gell-Mann–Goldberger two-potential formula

The scattering amplitude of a potential $V=U+W$ equals the amplitude of $U$ alone plus a term in which $W$ acts between waves that $U$ has already distorted.

## 1. Premises and conventions

- One spinless, nonrelativistic particle of mass $m$ has the free Hamiltonian $H_0=p^2/2m$ and the energy $E=\hbar^2k^2/2m>0$.
- $U$ and $W$ are real, local and central. They are no more singular than $1/r$ at the origin, are bounded elsewhere, and vanish beyond finite radii. A Coulomb tail is treated as a limit in Section 5.
- Plane waves are $\langle\mathbf r|\mathbf k\rangle=e^{i\mathbf k\cdot\mathbf r}$. The incident and final wave vectors $\mathbf k$ and $\mathbf k'$ have the same length $k$ and enclose the angle $\theta$.

The three Hamiltonians $H_0$, $H_0+U$ and $H_0+V$ are self-adjoint, so for a nonreal energy $z$ their Green operators exist:

$$G_0=(z-H_0)^{-1},\qquad G_U=(z-H_0-U)^{-1},\qquad G=(z-H_0-V)^{-1}.$$

Define three transition operators,

$$T=V+VGV,\qquad T_U=U+UG_UU,\qquad t_W=W+WGW. \tag{1}$$

Here $T$ describes the whole potential, $T_U$ describes $U$ alone, and $t_W$ describes $W$ in the presence of $U$.

A superscript $\pm$ denotes the limit $z\to E\pm i0$, which selects outgoing ($+$) or incoming ($-$) scattered waves. By the limiting absorption principle, these limits exist for the stated potentials when the Green operator acts on a square-integrable source of finite extent. The scattering states of $H_0+U$ and of $H_0+V$ are

$$|\chi_{\mathbf k}^\pm\rangle=(1+G_U^\pm U)|\mathbf k\rangle,\qquad |\psi_{\mathbf k}^+\rangle=(1+G^+V)|\mathbf k\rangle. \tag{2}$$

## 2. The operator identity

**Step 1: relate the Green operators.** Invertible operators obey

$$A^{-1}-B^{-1}=B^{-1}(B-A)A^{-1}=A^{-1}(B-A)B^{-1}.$$

With $A=z-H_0-V$ and $B=z-H_0-U$, the difference $B-A$ is $W$, so

$$G=G_U+G_UWG=G_U+GWG_U. \tag{3}$$

**Step 2: bring in the transition operators.** Equations (1) and (3) give $G_Ut_W=(G_U+G_UWG)W=GW$, and likewise $t_WG_U=WG$. Substituting the first relation into (1) and (3) yields

$$t_W=W+WG_Ut_W,\qquad G=G_U+G_Ut_WG_U. \tag{4}$$

The same algebra applies to any Hamiltonian and an added potential. Adding $U$ to $H_0$, or $V$ to $H_0$, gives

$$G_0T_U=G_UU,\qquad T_UG_0=UG_U,\qquad G_0T=GV, \tag{5}$$

$$G_U=G_0+G_0T_UG_0,\qquad G=G_0+G_0TG_0. \tag{6}$$

**Step 3: equate the two expressions for $G$.** The first equation of (6) factorises as $G_U=G_0(1+T_UG_0)=(1+G_0T_U)G_0$. In the second equation of (4), use the first form to the left of $t_W$ and the second form to its right. Comparison with the second equation of (6) gives

$$G_0TG_0=G_0T_UG_0+G_0(1+T_UG_0)\,t_W\,(1+G_0T_U)G_0 .$$

Multiplying by $z-H_0$ from the left and from the right removes the outer factors:

$$\boxed{T=T_U+(1+T_UG_0)\,t_W\,(1+G_0T_U)} \tag{7}$$

## 3. From operators to amplitudes

**Step 4: take plane-wave matrix elements.** Place (7) between $\langle\mathbf k'|$ and $|\mathbf k\rangle$ and let $z\to E+i0$. Each Green operator stands between potentials of finite range, so the limit exists. By (1) and (2), the first term becomes $\langle\mathbf k'|U|\chi_{\mathbf k}^+\rangle$. By (5), the right-hand bracket turns $|\mathbf k\rangle$ into $|\chi_{\mathbf k}^+\rangle$.

For the left-hand bracket, use $(G_U^+)^\dagger=G_U^-$:

$$\langle\mathbf k'|(1+UG_U^+)=\big[(1+G_U^-U)|\mathbf k'\rangle\big]^\dagger=\langle\chi_{\mathbf k'}^-| .$$

The final state therefore carries the incoming-wave boundary condition.

**Step 5: identify the full state.** Equation (3) implies

$$(1+GW)(1+G_UU)=1+GW+(G_U+GWG_U)U=1+GV .$$

Hence $|\psi_{\mathbf k}^+\rangle=(1+G^+W)|\chi_{\mathbf k}^+\rangle$, and (1) gives $t_W|\chi_{\mathbf k}^+\rangle=W|\psi_{\mathbf k}^+\rangle$. Collecting the pieces gives the **two-potential formula**:

$$\boxed{\langle\mathbf k'|T|\mathbf k\rangle=\langle\mathbf k'|U|\chi_{\mathbf k}^+\rangle+\langle\chi_{\mathbf k'}^-|W|\psi_{\mathbf k}^+\rangle} \tag{8}$$

No expansion was made, so (8) holds for any strengths of $U$ and $W$ under the premises of Section 1. Replacing $\psi^+$ by $\chi^+$ in the last term defines the distorted-wave Born approximation. By Step 5, the remainder it drops is $\langle\chi_{\mathbf k'}^-|WG^+W|\chi_{\mathbf k}^+\rangle$.

**Step 6: read off the amplitude.** Equations (2) and (5) give $|\psi_{\mathbf k}^+\rangle=|\mathbf k\rangle+G_0^+T|\mathbf k\rangle$. The free Green function is

$$\langle\mathbf r|G_0^+|\mathbf r'\rangle=-\frac{m}{2\pi\hbar^2}\,\frac{e^{ik|\mathbf r-\mathbf r'|}}{|\mathbf r-\mathbf r'|}.$$

At large $r$, $k|\mathbf r-\mathbf r'|\to kr-\mathbf k'\cdot\mathbf r'$ with $\mathbf k'=k\hat{\mathbf r}$. The wave then takes the form $e^{i\mathbf k\cdot\mathbf r}+f\,e^{ikr}/r$, where

$$f(\theta)=-\frac{m}{2\pi\hbar^2}\langle\mathbf k'|T|\mathbf k\rangle. \tag{9}$$

The differential cross section is $|f|^2$, and the first term of (8) gives the amplitude $f_U$ of $U$ alone.

## 4. Reduction to radial integrals

**Step 7: expand in partial waves.** Let $v_l$ be the real solution, regular at the origin, of

$$-\frac{\hbar^2}{2m}v_l''+\left[\frac{\hbar^2l(l+1)}{2mr^2}+U\right]v_l=Ev_l ,$$

and let $u_l$ be the regular solution with $U+W$ in place of $U$. Write $\Delta_l$ for the phase shift of $U$ and $\delta_l$ for the additional shift caused by $W$. With $x_l=kr-l\pi/2+\Delta_l$, normalise the solutions at large $r$ by

$$v_l\to\sin x_l,\qquad u_l\to e^{i\delta_l}\sin(x_l+\delta_l)=\sin x_l+e^{i\delta_l}\sin\delta_l\;e^{ix_l}. \tag{10}$$

The incoming spherical part of $\chi^+$ must equal that of the plane wave, which fixes

$$\chi_{\mathbf k}^+(\mathbf r)=\frac1{kr}\sum_{l=0}^\infty(2l+1)\,i^l e^{i\Delta_l}v_l(r)\,P_l(\hat{\mathbf k}\cdot\hat{\mathbf r}),$$

where $P_l$ is a Legendre polynomial. The same series with $u_l$ in place of $v_l$ gives $\psi_{\mathbf k}^+$. Because $U$ is real, $(\chi_{\mathbf k'}^-)^*=\chi_{-\mathbf k'}^+$. Its series contains $(-i)^le^{i\Delta_l}$, so the two phases $e^{i\Delta_l}$ multiply in (8).

The angular integral of $P_l(\hat{\mathbf k}'\cdot\hat{\mathbf r})P_{l'}(\hat{\mathbf k}\cdot\hat{\mathbf r})$ is $4\pi P_l(\cos\theta)/(2l+1)$ for $l=l'$ and zero otherwise. Equations (8) and (9) become

$$f=f_U+\frac1k\sum_l(2l+1)e^{2i\Delta_l}\tau_lP_l(\cos\theta),\qquad \tau_l=-\frac{2m}{\hbar^2k}\int_0^\infty v_lWu_l\,dr. \tag{11}$$

**Step 8: connect $\tau_l$ with the phase shift.** Define the Wronskian $[v,u]=vu'-v'u$. The two radial equations give $[v_l,u_l]'=(2m/\hbar^2)\,v_lWu_l$. The Wronskian vanishes at the origin and, by (10), equals $-ke^{i\delta_l}\sin\delta_l$ at infinity. Integration therefore gives

$$\tau_l=e^{i\delta_l}\sin\delta_l,\qquad e^{2i\delta_l}=1+2i\tau_l. \tag{12}$$

## 5. A Coulomb potential as $U$

Let an electron of charge $-q$ be attracted by a fixed charge $+q$ in a medium of relative permittivity $\varepsilon_r$. From here on, lengths and energies in the formulas are measured in

$$a_*=\frac{4\pi\varepsilon_0\varepsilon_r\hbar^2}{mq^2},\qquad E_*=\frac{\hbar^2}{ma_*^2}.$$

In these units $\hbar=m=1$ and the Coulomb potential is $-1/r$. To satisfy the finite-range premise, take $U=-1/r$ for $r<R$ and zero beyond. Let $W$ vanish beyond a radius $a<R$.

With $\eta=-1/k$, $\sigma_l=\arg\Gamma(l+1+i\eta)$ and $\Theta_l=kr-\eta\ln 2kr-l\pi/2+\sigma_l$, the regular and outgoing Coulomb functions are

$$F_l(r;k)=\frac{2^le^{-\pi\eta/2}|\Gamma(l+1+i\eta)|}{(2l+1)!}\,(kr)^{l+1}e^{-ikr}\,{}_1F_1(l+1-i\eta;\,2l+2;\,2ikr),$$

$$O_l(r;k)=\frac{e^{i\Theta_l}}{\Gamma(l+1+i\eta)}\int_0^\infty e^{-t}\,t^{l+i\eta}\left(1+\frac{it}{2kr}\right)^{l-i\eta}dt .$$

Here ${}_1F_1$ is the confluent hypergeometric function. At large $r$, $F_l\to\sin\Theta_l$ and $O_l\to e^{i\Theta_l}$, so their constant Wronskian is $[F_l,O_l]=-k$.

**Step 9: remove the cutoff.** Match value and slope to free waves at $r=R$, and let $R\to\infty$ at fixed $l$. Comparison of $\Theta_l$ with $x_l$ gives

$$\Delta_l-\sigma_l+\eta\ln 2kR\to0,\qquad v_l\to F_l,$$

and (10) gives $u_l\to F_l+\tau_lO_l$ for $r>a$.

The amplitude of $U$ has the partial-wave series

$$f_U=\frac1{2ik}\sum_l(2l+1)(e^{2i\Delta_l}-1)P_l(\cos\theta).$$

Average (11) over angles with a smooth weight that vanishes near $\theta=0$. The terms with $-1$ sum to a forward delta function and drop out. The Legendre coefficients of the weight fall faster than any power of $l$, while $|e^{2i\Delta_l}|=1$ and $|\tau_l|\le1$. The limit can therefore be taken term by term.

Every remaining term carries the same phase factor $e^{-2i\eta\ln 2kR}$. Define the amplitude of the uncut potential as the limit after this factor is removed. For $\theta\ne0$,

$$f=f_C+f_W,\qquad f_W=\frac1k\sum_l(2l+1)e^{2i\sigma_l}\tau_lP_l(\cos\theta). \tag{13}$$

The known sum of the Coulomb series, in the same averaged sense, is

$$f_C=\frac1{2ik}\sum_l(2l+1)e^{2i\sigma_l}P_l(\cos\theta)=-\frac{\eta\,e^{2i\sigma_0-i\eta\ln\sin^2(\theta/2)}}{2k\sin^2(\theta/2)},$$

and $|f_C|^2$ is the Rutherford cross section.

## 6. Illustration: an electron scattering on Li⁺

Take one fixed Li⁺ ion as an ionised donor in a model semiconductor with an isotropic parabolic band and no free-carrier screening. Assume an effective mass of 0.3 electron masses and a relative permittivity of 12. The net charge of the ion supplies $U$.

Represent the core by $W=-W_0$ for $r<a$, with an assumed depth of 0.5 eV and an assumed radius of 0.5 nm. The results below belong to this model, not to a real material.

The units are $a_*$ = 2.12 nm and $E_*$ = 56.7 meV. An electron energy of 25 meV gives $k$ = 0.939 and $\eta$ = −1.06.

Inside the core, the radial equation is the Coulomb equation at the energy $E+W_0$. Thus $u_l=A_l\phi_l$, with $\phi_l=F_l(r;K)$ and $K=\sqrt{k^2+2W_0}$; the function $\phi_l$ contains $-1/K$ in place of $\eta$.

At $r=a$, the value and slope of $A_l\phi_l$ equal those of $F_l+\tau_lO_l$. Taking the Wronskian with $O_l$ gives $A_l=-k/[\phi_l,O_l]_a$. The two-potential integral in (11) then reads

$$\tau_l=-\frac{2W_0}{[\phi_l,O_l]_a}\int_0^aF_l\,\phi_l\,dr. \tag{14}$$

Taking the Wronskian with $\phi_l$ instead gives the same quantity by direct matching:

$$\tau_l=-\frac{[\phi_l,F_l]_a}{[\phi_l,O_l]_a}. \tag{15}$$

The distorted-wave Born approximation replaces $u_l$ by $F_l$ in (11), giving

$$\tau_l^{\rm DW}=\frac{2W_0}{k}\int_0^aF_l^2\,dr .$$

By (12), $\tan\delta_l=\mathrm{Re}\,\tau_l/(1-\mathrm{Im}\,\tau_l)$, which fixes the phase shifts modulo $\pi$.

| $l$ | $\delta_l$ from (14), rad | $\delta_l$ from (15), rad | $\tau_l^{\rm DW}$ | $\lvert\tau_l-\tau_l^{\rm DW}\rvert/\lvert\tau_l\rvert$ |
|---|---|---|---|---|
| 0 | 0.4951 | 0.4951 | 0.336 | 0.51 |
| 1 | 0.003127 | 0.003127 | 0.00278 | 0.11 |
| 2 | 5.594 × 10⁻⁶ | 5.594 × 10⁻⁶ | 5.33 × 10⁻⁶ | 0.046 |

The two routes agree. The full $\tau_0$ has the real part 0.418 and the imaginary part 0.226. Since $\tau_0^{\rm DW}$ is real, it misses the imaginary part $\sin^2\delta_0$.

Equation (13) splits the cross section into three terms:

$$|f|^2=|f_C|^2+2\,\mathrm{Re}(f_C^*f_W)+|f_W|^2 .$$

Summing $f_W$ over $l=0,1,2$ gives the following values, in nm² per steradian.

| $\theta$ | Rutherford | Interference | Core term | Total |
|---|---|---|---|---|
| 30° | 321 | −37.1 | 1.13 | 285 |
| 60° | 23.0 | −3.91 | 1.13 | 20.3 |
| 120° | 2.56 | 2.38 | 1.16 | 6.09 |
| 180° | 1.44 | 2.26 | 1.17 | 4.88 |

The interference is destructive at the two smaller angles and constructive at the two larger ones, so the Coulomb and core terms cannot be added as separate cross sections. In this model the attractive core lowers the cross section at 60° to 0.880 times the Rutherford value and raises it at 180° to 3.39 times that value.